# Corner Chords and the Second-Order Conductivity of a Diffuse Square Wire: a numerical check

```python
"""
Thick square wire, side a, with completely diffuse walls. Result under test:
 sigma/sigma0 = 1 - (3/4) k + 4/(5 pi) k^2 + exponentially small remainder,
where k = lambda/a, lambda = bulk mean free path, sigma0 = bulk conductivity.
theta: angle to wire axis; phi: direction in the cross-section.
Lengths in the numerical routines are in units of a.
Assumptions: spherical Fermi surface, isotropic relaxation, sharp corners.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad

pi = np.pi
CORNER = 4 / (5 * pi)


def gauss(number, upper):
    nodes, weights = np.polynomial.legendre.leggauss(number)
    return (nodes + 1) * upper / 2, weights * upper / 2


def sigma_points(k, specular=0.0, film=False, number=140):
    """Average over points; trace each electron back to successive walls."""
    u = (np.arange(number) + 0.5) / number
    x, weight = u**3, 3 * u**2 / number
    phis, phi_weights = gauss(24, pi / 2)
    thetas, theta_weights = gauss(16, pi / 2)
    total = 0.0
    for phi, wp in zip(phis, phi_weights):
        c, s = np.cos(phi), np.sin(phi)
        hit_x = np.broadcast_to(x[:, None] / c, (number, number))
        hit_y = np.broadcast_to(x[None, :] / s, (number, number))
        hits = [hit_x, hit_x + 1 / c]
        if not film:
            hits += [hit_y, hit_y + 1 / s]
        hits = np.sort(np.stack(hits), axis=0)
        if specular == 0:
            hits = hits[:1]
        for theta, wt in zip(thetas, theta_weights):
            t = k * np.sin(theta)
            loss = sum((1 - specular) * specular**j * np.exp(-h / t)
                       for j, h in enumerate(hits))
            total += (wp * wt * np.sin(theta) * np.cos(theta)**2
                      * (weight @ loss @ weight))
    return 1 - 3 / (4 * pi) * 8 * total


def box_crossings(half_x, half_y, phi, p):
    c, s = np.cos(phi), np.sin(phi)
    return ((-half_x + p * s) / c, (-half_y - p * c) / s,
            (half_x + p * s) / c, (half_y - p * c) / s)


def sigma_chords(k, radius=0.0, number=3000):
    """Trace chords of a square with corner radius; return sigma/sigma0
    and the part of exp(-chord/path) from chords joining adjacent faces.
    The second result has this meaning only for radius = 0."""
    phis, phi_weights = gauss(40, pi / 4)
    thetas, theta_weights = gauss(24, pi / 2)
    s_theta = np.sin(thetas)
    angular = 2 * theta_weights * s_theta**2 * np.cos(thetas)**2
    psi = -pi / 2 + (np.arange(number) + 0.5) * pi / number
    area = 1 - (4 - pi) * radius**2
    center = 0.5 - radius
    loss = adjacent_part = 0.0
    for phi, wp in zip(phis, phi_weights):
        c, s = np.cos(phi), np.sin(phi)
        support = center * (c + s) + radius
        p = support * np.sin(psi)
        dp = support * np.cos(psi) * pi / number
        start = np.full(number, np.inf)
        end = np.full(number, -np.inf)
        for hx, hy in ((0.5, center), (center, 0.5)):
            xi, yi, xo, yo = box_crossings(hx, hy, phi, p)
            first, last = np.maximum(xi, yi), np.minimum(xo, yo)
            valid = last > first
            start = np.where(valid, np.minimum(start, first), start)
            end = np.where(valid, np.maximum(end, last), end)
        if radius > 0:
            for cx in (-center, center):
                for cy in (-center, center):
                    middle = cx * c + cy * s
                    square = radius**2 - (p + cx * s - cy * c)**2
                    half = np.sqrt(np.maximum(square, 0))
                    valid = square > 0
                    start = np.where(valid, np.minimum(start, middle - half),
                                     start)
                    end = np.where(valid, np.maximum(end, middle + half), end)
        length = np.maximum(end - start, 0)
        survival = np.exp(-length[:, None] / (k * s_theta)) @ (
            angular)
        loss += 8 * wp * np.sum(dp * (angular.sum() - survival))
        xi, yi, xo, yo = box_crossings(0.5, 0.5, phi, p)
        adjacent = (xi > yi) != (xo < yo)
        adjacent_part += 8 * wp * np.sum(dp * adjacent * survival)
    factor = 3 * k / (4 * pi * area)
    return 1 - factor * loss, factor * adjacent_part


def series(k):
    return 1 - 0.75 * k + CORNER * k**2


def remainder(k):
    def integrand(phi, theta):
        s, c = np.sin(theta), np.cos(phi)
        bracket = c - np.sin(phi) - 2 * k * s * np.sin(phi) * c
        return s**2 * np.cos(theta)**2 * np.exp(-1 / (k * s * c)) * bracket
    value = dblquad(integrand, 0, pi / 2, 0, pi / 4,
                    epsabs=1e-10, epsrel=1e-8)[0]
    return 12 * k / pi * value


# The backward-path solution must obey the transport equation.
def deviation(x, y, phi, t):
    return 1 - np.exp(-min(x / np.cos(phi), y / np.sin(phi)) / t)


for x, y, phi, t in ((0.2, 0.6, 0.5, 0.3), (0.7, 0.1, 0.9, 0.2)):
    h = 1e-5
    gx = (deviation(x+h, y, phi, t) - deviation(x-h, y, phi, t)) / (2*h)
    gy = (deviation(x, y+h, phi, t) - deviation(x, y-h, phi, t)) / (2*h)
    left = t * (np.cos(phi) * gx + np.sin(phi) * gy)
    assert abs(left - 1 + deviation(x, y, phi, t)) < 1e-7

# Angular integrals used in the linear and corner terms.
I2 = quad(lambda q: np.sin(q)**2 * np.cos(q)**2, 0, pi)[0]
I3 = quad(lambda q: np.sin(q)**3 * np.cos(q)**2, 0, pi)[0]
assert abs(I2 - pi / 8) < 1e-10 and abs(I3 - 4 / 15) < 1e-10

# Extract the quadratic coefficient from the point average.
# Its excess over the formula, up to 2e-4, is almost entirely grid error.
coefficients = {}
for k in (0.10, 0.05):
    coefficients[k] = (sigma_points(k) - 1 + 0.75 * k) / k**2
    assert abs(coefficients[k] / CORNER - 1) < 0.01

# Chord classification tests the cause of the quadratic term.
k_test = 0.10
sigma_test, adjacent_test = sigma_chords(k_test)
second_total = sigma_test - 1 + 0.75 * k_test
assert abs(adjacent_test / (CORNER * k_test**2) - 1) < 0.003
assert abs(second_total - adjacent_test) < 0.01 * adjacent_test

# Controls without corners: a film and a round wire of diameter a.
film_coefficient = (sigma_points(0.1, film=True) - 1 + 0.0375) / 0.01
round_coefficient = (sigma_chords(0.05, 0.5)[0] - 1 + 0.0375) / 0.05**2
assert abs(film_coefficient) < 0.003
assert abs(round_coefficient) < 0.03

# With a constant specular fraction P, the corner term scales as (1-P)^2.
P_test = 0.5
specular_coefficient = (sigma_points(k_test, P_test) - 1
                        + 0.75 * (1 - P_test) * k_test) / k_test**2
assert abs(specular_coefficient / (CORNER * (1-P_test)**2) - 1) < 0.02

# Inversion to resistivity; the tolerance includes the cubic term.
k_small = 0.05
rho_coefficient = (1/sigma_chords(k_small)[0] - 1 - 0.75*k_small)/k_small**2
assert abs(rho_coefficient - (9/16 - CORNER)) < 0.01

# Rough copper example near room temperature.
side_nm, path_nm, density = 200.0, 40.0, 8.5e28
k = path_nm / side_nm
sigma_full, adjacent_full = sigma_chords(k)
sigma_ray = sigma_points(k)
rest = remainder(k)
assert abs(sigma_full - sigma_ray) < 1e-5
assert abs(sigma_full - series(k) - rest) < 1e-5
assert abs(rest) > 2e-5

k_fermi = (3 * pi**2 * density)**(1 / 3)
rho_bulk = const.hbar*k_fermi/(density*const.e**2*path_nm*1e-9) * 1e8
fermi_energy = (const.hbar*k_fermi)**2/(2*const.m_e*const.e)
fermi_speed = const.hbar*k_fermi/const.m_e

narrow = []
for width in (200.0, 80.0, 40.0):
    ratio = path_nm / width
    full = sigma_chords(ratio)[0]
    difference = full - series(ratio)
    lower = -CORNER * ratio**2 * np.exp(-1/ratio)
    upper = 0.75 * (np.sqrt(2)-1) * ratio * np.exp(-1/ratio)
    assert lower - 1e-5 <= difference <= upper + 1e-5
    assert abs(difference - remainder(ratio)) < 2e-5
    narrow.append((width, full, series(ratio), difference, lower, upper))

# Sizes of neglected effects and of changes in the inputs, for illustrative values.
specular = 0.2
specular_shift = sigma_points(k, specular) - sigma_ray
grain_nm, grain_reflection = 200.0, 0.2
alpha = path_nm/grain_nm * grain_reflection/(1-grain_reflection)
grain_ratio = 3 * quad(lambda mu: mu**3/(mu+alpha), 0, 1)[0]
radius_nm = 20.0
rounded_shift = sigma_chords(k, radius_nm/side_nm)[0] - sigma_full
hot, room = 373.0, 300.0
hot_path = path_nm * room/hot
rho_hot = rho_bulk * hot/room / sigma_chords(hot_path/side_nm)[0]
spread_shift = sigma_chords(1.1*k)[0] - sigma_full
liner_nm = 3.0
liner_loss = 1 - (1-2*liner_nm/side_nm)**2
current_density = 1e10
drift_speed = current_density/(density*const.e)

print(f"Corner coefficient, formula: {CORNER:.6f} (dimensionless)")
for ratio, value in coefficients.items():
    print(f"Point-average coefficient at k={ratio:.2f}: {value:.6f}")
print(f"Adjacent-face term at k={k_test:.2f}: {adjacent_test:.7f}")
print(f"All-chord term at k={k_test:.2f}: {second_total:.7f}")
print(f"Film apparent coefficient at k=0.10 (mostly grid error): {film_coefficient:.6f}")
print(f"Round-wire apparent coefficient at k=0.05: {round_coefficient:.6f}")
print(f"Corner coefficient, specular fraction {P_test:.1f}: "
      f"{specular_coefficient:.6f}; formula {CORNER*(1-P_test)**2:.6f}")
print(f"Resistivity quadratic coefficient: {9/16-CORNER:.6f}; "
      f"numerical at k=0.05: {rho_coefficient:.6f}")
print("EXAMPLE: rough copper values near room temperature")
print(f"Side: {side_nm:.0f} nm; mean free path: {path_nm:.0f} nm")
print(f"Electron density: {density/1e6:.2e} cm^-3; k: {k:.3f}")
print(f"Linear wall loss: {0.75*k:.6f}")
print(f"Corner gain: {CORNER*k**2:.6f}; "
      f"share of linear loss: {100*CORNER*k/0.75:.2f} %")
print(f"Relative conductivity, linear only: {1-0.75*k:.6f}")
print(f"Relative conductivity, with corner term: {series(k):.6f}")
print(f"Relative conductivity, full chord integral: {sigma_full:.6f}")
print(f"Relative conductivity, point average: {sigma_ray:.6f}")
print(f"Exponentially small remainder: {rest:.3e}")
print(f"Bulk resistivity, free electrons: {rho_bulk:.4f} microohm cm")
print(f"Wire resistivity, linear sigma: {rho_bulk/(1-0.75*k):.4f} microohm cm")
print(f"Wire resistivity, with corners: {rho_bulk/series(k):.4f} microohm cm")
print(f"Wire resistivity, full integral: {rho_bulk/sigma_full:.4f} microohm cm")
print("WIDTH CHECK: relative conductivity, full / series / difference")
for width, full, approx, difference, lower, upper in narrow:
    print(f"a={width:.0f} nm: {full:.6f} / {approx:.6f} / {difference:.3e}; "
          f"bounds {lower:.3e} to {upper:.3e}")
print("NEGLECTED EFFECTS AND CHANGED INPUTS: illustrative values, each taken separately")
print(f"Specular fraction {specular:.1f}: sigma/sigma0 shift {specular_shift:+.6f}")
print(f"Grains {grain_nm:.0f} nm, reflection {grain_reflection:.1f}: "
      f"bulk conductivity change {100*(grain_ratio-1):.2f} %")
print(f"Corner radius {radius_nm:.0f} nm: sigma/sigma0 shift {rounded_shift:+.6f}")
print(f"At {hot:.0f} K, path scaled as 1/T from {room:.0f} K: "
      f"{hot_path:.2f} nm; wire resistivity {rho_hot:.4f} microohm cm")
print(f"Mean free path +10 %: sigma/sigma0 shift {spread_shift:+.6f}")
print(f"Liner {liner_nm:.0f} nm inside all four sides: "
      f"metal area loss {100*liner_loss:.2f} %")
print(f"Fermi wavelength: {2*pi/k_fermi*1e9:.4f} nm; "
      f"divided by side: {2*pi/k_fermi*1e9/side_nm:.3e}")
print(f"Fermi energy: {fermi_energy:.3f} eV; thermal energy / Fermi energy: "
      f"{const.k*room/const.e/fermi_energy:.3e}")
print(f"Current density {current_density/1e10:.1f} MA/cm^2: "
      f"drift speed / Fermi speed {drift_speed/fermi_speed:.3e}")
print("success")
```

Running it gives:

```
Corner coefficient, formula: 0.254648 (dimensionless)
Point-average coefficient at k=0.10: 0.254754
Point-average coefficient at k=0.05: 0.254839
Adjacent-face term at k=0.10: 0.0025465
All-chord term at k=0.10: 0.0025466
Film apparent coefficient at k=0.10 (mostly grid error): 0.000055
Round-wire apparent coefficient at k=0.05: 0.018840
Corner coefficient, specular fraction 0.5: 0.063713; formula 0.063662
Resistivity quadratic coefficient: 0.307852; numerical at k=0.05: 0.309720
EXAMPLE: rough copper values near room temperature
Side: 200 nm; mean free path: 40 nm
Electron density: 8.50e+22 cm^-3; k: 0.200
Linear wall loss: 0.150000
Corner gain: 0.010186; share of linear loss: 6.79 %
Relative conductivity, linear only: 0.850000
Relative conductivity, with corner term: 0.860186
Relative conductivity, full chord integral: 0.860250
Relative conductivity, point average: 0.860252
Exponentially small remainder: 6.379e-05
Bulk resistivity, free electrons: 1.6436 microohm cm
Wire resistivity, linear sigma: 1.9336 microohm cm
Wire resistivity, with corners: 1.9107 microohm cm
Wire resistivity, full integral: 1.9106 microohm cm
WIDTH CHECK: relative conductivity, full / series / difference
a=200 nm: 0.860250 / 0.860186 / 6.379e-05; bounds -6.863e-05 to 4.186e-04
a=80 nm: 0.693692 / 0.688662 / 5.030e-03; bounds -8.616e-03 to 2.102e-02
a=40 nm: 0.517391 / 0.504648 / 1.274e-02; bounds -9.368e-02 to 1.143e-01
NEGLECTED EFFECTS AND CHANGED INPUTS: illustrative values, each taken separately
Specular fraction 0.2: sigma/sigma0 shift +0.026315
Grains 200 nm, reflection 0.2: bulk conductivity change -6.86 %
Corner radius 20 nm: sigma/sigma0 shift +0.001185
At 373 K, path scaled as 1/T from 300 K: 32.17 nm; wire resistivity 2.3066 microohm cm
Mean free path +10 %: sigma/sigma0 shift -0.012805
Liner 3 nm inside all four sides: metal area loss 5.91 %
Fermi wavelength: 0.4619 nm; divided by side: 2.310e-03
Fermi energy: 7.049 eV; thermal energy / Fermi energy: 3.667e-03
Current density 1.0 MA/cm^2: drift speed / Fermi speed 4.663e-07
success
```
